# Second-Order Lowering of a Film's Ground Subband by a Transverse Field: verification in Python

```python
"""Ground subband of a hard-wall film in a uniform transverse field.

Result under test (hbar = 1): for |x| < t/2 and potential energy F*x,
    E = pi^2/(2 m t^2) - C m F^2 t^4 + ...,  C = (15 - pi^2)/(24 pi^4)
m: mass along the film normal, F: force on the electron, t: thickness.
Energies are measured from the band edge at the middle of the film.
F comes from two gates: F = (V1 - V2)/(t + s), where s is the sum of the
oxide thicknesses, each times (film permittivity / oxide permittivity).
In the example lengths are in nm and energies in eV; a mass is then
divided by hbar^2/m0 in eV nm^2, which keeps hbar = 1 in the formulas.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import eigh_tridiagonal

mp.mp.dps = 30
PI = np.pi
C = (15 - PI**2) / (24 * PI**4)
STEP = 0.01  # nm, grid of the discretized Hamiltonian


def airy_lowering(mass, force, width):
    """Exact fall of the ground level, from the Airy quantization rule."""
    mass, force, width = mp.mpf(mass), mp.mpf(force), mp.mpf(width)
    scale = mp.cbrt(2 * mass * force)
    flat = mp.pi**2 / (2 * mass * width**2)

    def mismatch(energy):
        a = scale * (-width / 2 - energy / force)
        b = scale * (width / 2 - energy / force)
        return (mp.airyai(a) * mp.airybi(b)
                - mp.airyai(b) * mp.airybi(a))

    return float(flat - mp.findroot(mismatch, (flat, 0.99 * flat)))


def grid_state(half_width, mass_profile, energy_profile):
    """Lowest level and mean position for a position-dependent mass."""
    cells = round(2 * half_width / STEP)
    x = np.linspace(-half_width, half_width, cells + 1)[1:-1]
    middle = np.linspace(-half_width + STEP / 2,
                         half_width - STEP / 2, cells)
    hop = 1 / (2 * mass_profile(middle) * STEP**2)
    diagonal = hop[:-1] + hop[1:] + energy_profile(x)
    level, vector = eigh_tridiagonal(diagonal, -hop[1:-1], select='i',
                                     select_range=(0, 0))
    weight = vector[:, 0]**2
    return level[0], np.sum(weight * x) / np.sum(weight)


def film_potential(v1, v2, ox1, film, ox2, eps_film, eps_ox, h=0.1):
    """Discretized Poisson equation without charge; film nodes only."""
    n1, nf, n2 = round(ox1 / h), round(film / h), round(ox2 / h)
    eps = np.array([eps_ox] * n1 + [eps_film] * nf + [eps_ox] * n2)
    matrix = (np.diag(eps[:-1] + eps[1:]) - np.diag(eps[1:-1], 1)
              - np.diag(eps[1:-1], -1))
    source = np.zeros(len(eps) - 1)
    source[0], source[-1] = eps[0] * v1, eps[-1] * v2
    phi = np.concatenate(([v1], np.linalg.solve(matrix, source), [v2]))
    return phi[n1:n1 + nf + 1], h


# ---- first-order wavefunction: equation and walls, symbolically
x, m, F, t, k = sp.symbols('x m F t k', positive=True)
first = m * F / (2 * k) * ((x**2 - t**2 / 4) * sp.sin(k * x)
                           + x * sp.cos(k * x) / k)
# the wall condition fixes the coefficient of sin(kx), for k = pi/t
residual = (-sp.diff(first, x, 2) / (2 * m) - k**2 * first / (2 * m)
            + F * x * sp.cos(k * x))
assert sp.simplify(sp.expand(residual)) == 0
assert sp.simplify(first.subs(k, sp.pi / t).subs(x, t / 2)) == 0

# ---- the two integrals, and the energy from the wavefunction itself
int_sin = quad(lambda u: u * (u*u - PI**2/4) * np.sin(u) * np.cos(u),
               -PI / 2, PI / 2)[0]
int_cos = quad(lambda u: u*u * np.cos(u)**2, -PI / 2, PI / 2)[0]
assert abs(int_sin + 3 * PI / 8) < 1e-10
assert abs(int_cos - (PI**3 / 24 - PI / 4)) < 1e-10
trial = sp.lambdify(x, first.subs({k: sp.pi / t}).subs(
    {m: 0.7, F: 0.03, t: 3}), 'numpy')
second = quad(lambda y: (2 / 3) * np.cos(PI * y / 3) * 0.03 * y
              * trial(y), -1.5, 1.5)[0]
assert abs(second / (-C * 0.7 * 0.03**2 * 3**4) - 1) < 1e-9

# ---- matrix elements, sum over states, and bounds
def x_element(a, b):
    return 8 * a * b / (PI**2 * (a*a - b*b)**2)

for a, b in ((1, 2), (2, 3), (1, 4)):
    direct = quad(lambda y: 2 * y * np.sin(a * PI * y)
                  * np.sin(b * PI * y), 0, 1)[0]
    assert abs(abs(direct) - x_element(a, b)) < 1e-10
terms = [128 * n**2 / (PI**6 * (n**2 - 1)**5) for n in range(2, 60, 2)]
assert abs(sum(terms) / C - 1) < 1e-10
variance = quad(lambda y: 2 * y*y * np.cos(PI * y)**2, -0.5, 0.5)[0]
assert abs(variance - (1 / 12 - 1 / (2 * PI**2))) < 1e-12
C_upper = variance * 2 / (3 * PI**2)
assert terms[0] < C < C_upper

# ---- exact levels: coefficient and the three exponents
base = (0.3, 0.002, 10.0)
low0 = airy_lowering(*base)
C_exact = low0 / (base[0] * base[1]**2 * base[2]**4)
assert abs(C_exact / C - 1) < 1e-4
powers = []
for i, expected in enumerate((1, 2, 4)):
    changed = list(base)
    changed[i] *= 1.1
    powers.append(np.log(airy_lowering(*changed) / low0) / np.log(1.1))
    assert abs(powers[-1] - expected) < 1e-3

# ---- next order from the three lowest states (higher ones: few percent)
V12, V23 = x_element(1, 2), x_element(2, 3)
gap2, gap3 = 3 * PI**2 / 2, 4 * PI**2
g_two = V12**2 / gap2**2
g_three = g_two - V23**2 / (gap2 * gap3)
g_exact = (1 - airy_lowering(1, 5, 1) / (C * 25)) / 25
assert abs(g_three / g_exact - 1) < 0.10
assert g_two > 1.5 * g_exact

# ---- example: silicon (100) double-gate film, rough typical values
HB2 = const.hbar**2 / (const.m_e * const.e) * 1e18   # eV nm^2
HARTREE = const.physical_constants['Hartree energy in eV'][0]
m_long, m_trans, m_ox = 0.92, 0.19, 0.5
eps_si, eps_ox = 11.7, 3.9
thick, oxide = 5.0, 1.0
V1, V2 = 0.45, 0.35
temperature, barrier, band_gap = 300.0, 3.1, 1.12
mobility, lattice, nonparab = 300.0, 0.543, 0.5
oxide_breakdown = 10.0
kT = const.k * temperature / const.e
M = m_long / HB2
ratio = eps_si / eps_ox
s = 2 * ratio * oxide
field = (V1 - V2) / (thick + s)                      # V/nm
phi_mid = V1 - field * (ratio * oxide + thick / 2)

# gate formulas against the Poisson equation, with unequal oxides too
for o1, o2 in ((oxide, oxide), (1.0, 2.0)):
    phi, h = film_potential(V1, V2, o1, thick, o2, eps_si, eps_ox)
    f_formula = (V1 - V2) / (thick + ratio * (o1 + o2))
    assert np.allclose(-np.diff(phi) / h, f_formula, rtol=1e-8)
    centre = V1 - f_formula * (ratio * o1 + thick / 2)
    assert abs(phi[len(phi) // 2] - centre) < 1e-9

# thickness exponent at fixed bias difference
logs = []
for width in (4.9, 5.1):
    phi, h = film_potential(0.01, 0, oxide, width, oxide, eps_si, eps_ox)
    logs.append(np.log(airy_lowering(M, (phi[0] - phi[-1]) / width,
                                     width)))
bias_power = (logs[1] - logs[0]) / np.log(5.1 / 4.9)
bias_power_formula = 4 - 2 * thick / (thick + s)
assert abs(bias_power - bias_power_formula) < 0.01

E1 = PI**2 / (2 * M * thick**2)
beta = M * field * thick**3
lowering = C * M * field**2 * thick**4
exact = airy_lowering(M, field, thick)
assert abs(exact / lowering - (1 - g_three * beta**2)) < 0.003
light = C * m_trans / HB2 * field**2 * thick**4
E1_light = PI**2 * HB2 / (2 * m_trans * thick**2)
normal = np.array([1, 1, 0]) / np.sqrt(2)
m_fin = 1 / (normal @ np.diag([1/m_long, 1/m_trans, 1/m_trans]) @ normal)
fin = C * m_fin / HB2 * field**2 * thick**4

# grid Hamiltonian: hard walls, centroid and energy balance
def hard(force, extra=lambda y: 0 * y):
    return grid_state(thick / 2, lambda y: np.full_like(y, M),
                      lambda y: force * y + extra(y))

flat_level = hard(0)[0]
hard_low = flat_level - hard(field)[0]
assert abs(hard_low / exact - 1) < 1e-3
weak = field / 10
weak_level, weak_mean = hard(weak)
assert abs(weak_mean / (-2 * C * M * weak * thick**4) - 1) < 2e-3
kinetic_rise = weak_level - weak * weak_mean - flat_level
assert abs(kinetic_rise / (flat_level - weak_level) - 1) < 5e-3
centroid = -2 * C * M * field * thick**4

# finite oxide barrier, with the tilt continued into the oxides
def soft(force):
    def energy(y):
        inside = np.clip(y, -thick / 2, thick / 2)
        edge = np.round(np.abs(y) - thick / 2, 6)
        return (force * inside + ratio * force * (y - inside)
                + barrier * np.heaviside(edge, 0.5))
    return grid_state(thick / 2 + oxide, lambda y: np.where(
        np.abs(y) < thick / 2, M, m_ox / HB2), energy)[0]

soft_low = soft(0) - soft(field)
kappa = np.sqrt(2 * m_ox * (barrier - E1) / HB2)
delta = m_ox / (m_long * kappa)
widened = (1 + 2 * delta / thick)**4
assert abs(soft_low / hard_low / widened - 1) < 0.03
width_tunnel = E1 / PI * np.exp(-2 * kappa * oxide)

# image repulsion: first image at each oxide, gates omitted
coulomb = const.e / (4 * PI * const.epsilon_0) * 1e9  # eV nm
A = coulomb * (eps_si - eps_ox) / (eps_si + eps_ox) / (4 * eps_si)
def image(y):
    return A / (thick / 2 + y) + A / (thick / 2 - y)

image_low = hard(0, image)[0] - hard(field, image)[0]

# electron density for a Fermi level at midgap when the bias is zero
edge_mid = band_gap / 2 - phi_mid
ladders = [(2 * m_trans, E1 - lowering), (2 * m_trans, 4 * E1),
           (4 * np.sqrt(m_long * m_trans), E1_light - light)]
parts = np.array([dos * kT / (PI * HB2)
                  * np.log1p(np.exp(-(edge_mid + level) / kT))
                  for dos, level in ladders])        # nm^-2
density = parts.sum()
occupancy = 1 / (1 + np.exp((edge_mid + E1 - lowering) / kT))

# mean shift by the electrons' own charge, per unit sheet density
y = np.linspace(0, thick / 2, 4001)
rho = 2 / thick * np.cos(PI * y / thick)**2
twice = cumulative_trapezoid(
    cumulative_trapezoid(rho, y, initial=0), y, initial=0)
coupling = 4 * PI * coulomb / eps_si                 # eV nm
charge_shift = coupling * 2 * trapezoid(rho * twice, y)
closed = coupling * thick * (1 / 24 - 1 / (8 * PI**2))
assert abs(charge_shift / closed - 1) < 1e-5
density_equal = lowering / charge_shift

tau = mobility * 1e-4 * m_trans * const.m_e / const.e
broadening = const.hbar / tau / const.e
layer = lattice / 4
layer_shift = PI**2 / (2 * M) * (1/(thick - layer)**2 - 1/thick**2)


def show(label, value, unit='', form='.4g'):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("coefficient C", C, form='.7f')
show("C from exact Airy level", C_exact, form='.7f')
show("lower bound, n=2 term only", terms[0], form='.7f')
show("upper bound, closure", C_upper, form='.7f')
show("fitted power of mass", powers[0], form='.4f')
show("fitted power of field", powers[1], form='.4f')
show("fitted power of thickness", powers[2], form='.4f')
show("g, two states", g_two, form='.3e')
show("g, three states", g_three, form='.3e')
show("g, exact level at beta=5", g_exact, form='.3e')
print(f"masses long, trans, oxide: {m_long}, {m_trans}, {m_ox} m0")
print(f"permittivities Si, oxide: {eps_si}, {eps_ox}")
print(f"film, each oxide: {thick}, {oxide} nm")
print(f"gate biases from flat band: {V1}, {V2} V")
show("hbar^2/m0", HB2, "eV nm^2", '.5f')
show("film field", field * 10, "MV/cm")
show("mid-plane potential", phi_mid, "V")
show("voltage drop across film", field * thick * 1e3, "mV")
show("zero-field level E1", E1 * 1e3, "meV")
show("gap to second subband", 3 * E1 * 1e3, "meV")
show("beta", beta)
show("lowering, second order", lowering * 1e3, "meV")
show("same lowering", lowering / HARTREE, "Hartree", '.3e')
show("lowering, exact Airy", exact * 1e3, "meV")
show("predicted reduction g*beta^2", 100 * g_three * beta**2, "%", '.2f')
show("level above lower band corner, zero field", E1 * 1e3, "meV")
show("level above lower band corner, with field, second order",
     (E1 - lowering + field * thick / 2) * 1e3, "meV")
show("centroid shift", centroid, "nm", '.3f')
show("thickness power at fixed bias, formula", bias_power_formula)
show("thickness power for a tiny bias difference, exact levels", bias_power)
show("light-mass valleys: level", E1_light * 1e3, "meV")
show("light-mass valleys: lowering", light * 1e3, "meV", '.3f')
show("(110) sidewall mass", m_fin, "m0", '.3f')
show("(110) sidewall lowering", fin * 1e3, "meV", '.3f')
show("oxide barrier", barrier, "eV")
show("wall penetration delta", delta, "nm", '.3f')
show("lowering with finite barrier", soft_low * 1e3, "meV")
show("ratio to hard wall", soft_low / hard_low, form='.3f')
show("ratio from widened film", widened, form='.3f')
show("lowering with image repulsion, gates omitted", image_low * 1e3, "meV")
show("tunnelling width, order only", width_tunnel, "eV", '.1e')
show("temperature", temperature, "K")
show("kT", kT * 1e3, "meV")
show("electron density", density * 1e14, "cm^-2", '.2e')
show("ground-subband occupancy", occupancy, form='.1e')
print("shares ground, second, light-mass: "
      + ", ".join(f"{p:.2f}" for p in parts / density))
show("charge shift at this density", -charge_shift * density * 1e3,
     "meV", '.2e')
show("density where charge shift equals lowering",
     density_equal * 1e14, "cm^-2", '.2e')
show("mobility assumed", mobility, "cm2/Vs")
show("collision broadening", broadening * 1e3, "meV", '.3g')
show("one atomic layer", layer, "nm", '.3f')
show("E1 rise for one layer less", layer_shift * 1e3, "meV", '.3g')
show("nonparabolicity assumed", nonparab, "1/eV")
show("nonparabolicity times E1", 100 * nonparab * E1, "%", '.2g')
show("oxide field", ratio * field * 10, "MV/cm", '.3g')
show("rough oxide breakdown field", oxide_breakdown, "MV/cm")
show("film drop over band gap", field * thick / band_gap, form='.3f')
print("done: every assertion held")
```

Output:

```
coefficient C: 0.0021945
C from exact Airy level: 0.0021945
lower bound, n=2 term only: 0.0021916
upper bound, closure: 0.0022070
fitted power of mass: 0.9999
fitted power of field: 1.9999
fitted power of thickness: 3.9998
g, two states: 1.480e-04
g, three states: 8.329e-05
g, exact level at beta=5: 8.057e-05
masses long, trans, oxide: 0.92, 0.19, 0.5 m0
permittivities Si, oxide: 11.7, 3.9
film, each oxide: 5.0, 1.0 nm
gate biases from flat band: 0.45, 0.35 V
hbar^2/m0: 0.07620 eV nm^2
film field: 0.09091 MV/cm
mid-plane potential: 0.4 V
voltage drop across film: 45.45 mV
zero-field level E1: 16.35 meV
gap to second subband: 49.05 meV
beta: 13.72
lowering, second order: 1.369 meV
same lowering: 5.029e-05 Hartree
lowering, exact Airy: 1.348 meV
predicted reduction g*beta^2: 1.57 %
level above lower band corner, zero field: 16.35 meV
level above lower band corner, with field, second order: 37.71 meV
centroid shift: -0.301 nm
thickness power at fixed bias, formula: 3.091
thickness power for a tiny bias difference, exact levels: 3.09
light-mass valleys: level: 79.16 meV
light-mass valleys: lowering: 0.283 meV
(110) sidewall mass: 0.315 m0
(110) sidewall lowering: 0.469 meV
oxide barrier: 3.1 eV
wall penetration delta: 0.085 nm
lowering with finite barrier: 1.539 meV
ratio to hard wall: 1.141
ratio from widened film: 1.144
lowering with image repulsion, gates omitted: 1.164 meV
tunnelling width, order only: 1.6e-08 eV
temperature: 300 K
kT: 25.85 meV
electron density: 7.14e+09 cm^-2
ground-subband occupancy: 1.1e-03
shares ground, second, light-mass: 0.66, 0.09, 0.25
charge shift at this density: -1.60e-02 meV
density where charge shift equals lowering: 6.10e+11 cm^-2
mobility assumed: 300 cm2/Vs
collision broadening: 20.3 meV
one atomic layer: 0.136 nm
E1 rise for one layer less: 0.925 meV
nonparabolicity assumed: 0.5 1/eV
nonparabolicity times E1: 0.82 %
oxide field: 0.273 MV/cm
rough oxide breakdown field: 10 MV/cm
film drop over band gap: 0.041
done: every assertion held
```
